# How fine must an energy grid be for a Lorentzian resonance?: a numerical check

```python
"""Uniform energy grids for a Lorentzian resonance.

Result under test: a normalised Lorentzian of half-width gamma, summed on an
infinite grid of spacing h with offset fraction s from the peak, gives
    S = sinh(x) / (cosh(x) - cos(2 pi s)),   x = 2 pi gamma / h,
so the worst relative error is 2/(exp(x)-1), which tends to 2 exp(-x).
The law is also tried on the current of a double-barrier device computed with
Green functions. Internal units: eV and nm; mass in electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, jn_zeros

# ---------- the Lorentzian on a grid, from the definition ----------


def lattice_sum(gamma_over_h, offset, n_max=2000):
    """Explicit sum over grid points plus the integral of the far tails."""
    n = np.arange(-n_max, n_max + 1) + offset
    g = gamma_over_h
    inside = np.sum(g / np.pi / (n**2 + g**2))
    upper = np.arctan(g / (n_max + 0.5 + offset)) / np.pi
    lower = np.arctan(g / (n_max + 0.5 - offset)) / np.pi
    return inside + upper + lower


def overshoot(gamma, h):
    return 2 / np.expm1(2 * np.pi * gamma / h)


def undershoot(gamma, h):
    return 2 / (np.exp(2 * np.pi * gamma / h) + 1)


def spacing_for(gamma, tolerance):
    return 2 * np.pi * gamma / np.log1p(2 / tolerance)


for g in (0.1, 0.4, 1.0, 1.7):
    x = 2 * np.pi * g
    offsets = np.arange(200) / 200
    sums = np.array([lattice_sum(g, s) for s in offsets])
    closed = np.sinh(x) / (np.cosh(x) - np.cos(2 * np.pi * offsets))
    assert np.max(np.abs(sums - closed)) < 1e-9
    errors = sums - 1
    assert np.argmax(np.abs(errors)) == 0
    assert abs(errors.max() - overshoot(g, 1)) < 1e-9
    assert abs(-errors.min() - undershoot(g, 1)) < 1e-9

# Fourier integral of the Lorentzian by oscillatory quadrature
for q in (0.7, 2.0, 5.0):
    half = quad(lambda e: 1 / np.pi / (e**2 + 1), 0, np.inf,
                weight='cos', wvar=q)[0]
    assert abs(2 * half - np.exp(-q)) < 1e-6

# inversion for the spacing, and both limits of the law
for tol in (0.1, 0.01, 0.001):
    assert abs(lattice_sum(1 / spacing_for(1, tol), 0) - 1 - tol) < 1e-8
fine_error = lattice_sum(2.0, 0) - 1
assert abs(fine_error / (2 * np.exp(-4 * np.pi)) - 1) < 1e-4
coarse_error = lattice_sum(0.001, 0) - 1
assert abs(coarse_error / (1 / (np.pi * 0.001)) - 1) < 0.01

# finite integration range: lost area of the tails
cut = 64.0
kept = quad(lambda e: 1 / np.pi / (e**2 + 1), -cut, cut,
            points=[-5, 0, 5], limit=200)[0]
assert abs((1 - kept) / (2 / (np.pi * cut)) - 1) < 1e-3


def window(energy, mu_left, mu_right, kt):
    return expit((mu_left - energy) / kt) - expit((mu_right - energy) / kt)


# Fermi window alone (unit transmission): its poles lie at height pi*kT
kt_test, bias_test, h_test = 5.0, 50.0, 35.0
q = 2 * np.pi / h_test
y = np.pi * q * kt_test
law = 2 * abs(2 * np.sin(q * bias_test / 2) / q) * y / np.sinh(y)
grid = np.arange(-60, 61)
found = max(abs(h_test * np.sum(window((grid + s) * h_test, 25, -25, kt_test))
                - bias_test) for s in np.arange(100) / 100)
assert abs(found / law - 1) < 0.05  # second harmonic is left out of the law

# ---------- double-barrier device, discretised Green function ----------
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
MASS, BARRIER, BARRIER_NM, WELL_NM = 0.067, 0.30, 4.0, 5.0
MU_LEFT, MU_RIGHT, TEMPERATURE = 0.08, 0.03, 300.0
KT = const.k * TEMPERATURE / const.e
BIAS = MU_LEFT - MU_RIGHT


def make_device(mesh=0.25, barrier_mass=MASS, drop=0.0, damping=0.0):
    """On-site energies, bond hoppings and right-lead potential."""
    nb, nw = round(BARRIER_NM / mesh), round(WELL_NM / mesh)
    core = 2 * nb + nw
    pad = np.zeros(2)
    barrier = np.concatenate([pad, np.ones(nb), np.zeros(nw),
                              np.ones(nb), pad])
    fall = np.concatenate([pad, (np.arange(core) + 0.5) / core, pad + 1])
    inside = np.concatenate([pad, np.ones(core), pad])
    mass = np.where(barrier > 0, barrier_mass, MASS)
    padded = np.concatenate([[MASS], mass, [MASS]])
    hop = KINETIC / (0.5 * (padded[1:] + padded[:-1]) * mesh**2)
    onsite = (BARRIER * barrier - drop * fall - 1j * damping * inside
              + hop[:-1] + hop[1:])
    return onsite, hop, -drop


def self_energy(energy, lead_potential, t):
    cosine = 1 - (energy - lead_potential) / (2 * t) + 0j
    return -t * np.exp(1j * np.arccos(cosine))


def scaled_determinant(energy, device):
    """Determinant of E - H - Sigma, each row divided by the lead hopping."""
    onsite, hop, right = device
    t = hop[0]
    previous = 1.0
    current = (energy - onsite[0] - self_energy(energy, 0.0, t)) / t
    last = len(onsite) - 1
    for j in range(1, last + 1):
        diagonal = energy - onsite[j]
        if j == last:
            diagonal = diagonal - self_energy(energy, right, t)
        previous, current = current, (diagonal / t * current
                                      - (hop[j] / t)**2 * previous)
    return current


def transmission(energy, device):
    hop, right = device[1], device[2]
    t = hop[0]
    green = np.prod(hop[1:-1] / t) / (t * scaled_determinant(energy, device))
    gamma_left = -2 * self_energy(energy, 0.0, t).imag
    gamma_right = -2 * self_energy(energy, right, t).imag
    return gamma_left * gamma_right * np.abs(green)**2


def find_pole(device):
    scan = np.linspace(0.03, 0.15, 2401)
    z = scan[np.argmax(transmission(scan, device))] - 0.0005j
    for _ in range(40):
        d = 1e-6
        slope = (scaled_determinant(z + d, device)
                 - scaled_determinant(z - d, device)) / (2 * d)
        step = scaled_determinant(z, device) / slope
        z = z - step
    assert abs(step) < 1e-9 and z.imag < 0
    return z.real, -z.imag


base = make_device()
E0, GAMMA = find_pole(base)
T0 = transmission(E0, base)

# transmission against inversion of the full matrix
probe = E0 + 0.7 * GAMMA
onsite, hop, _ = base
matrix = np.diag(probe - onsite).astype(complex)
matrix += np.diag(hop[1:-1], 1) + np.diag(hop[1:-1], -1)
sigma = self_energy(probe, 0.0, hop[0])
matrix[0, 0] -= sigma
matrix[-1, -1] -= sigma
full = (2 * sigma.imag)**2 * abs(np.linalg.inv(matrix)[0, -1])**2
assert abs(full / transmission(probe, base) - 1) < 1e-7

# the pole depth is the half-width of the computed line
T_half = 0.5 * (transmission(E0 + GAMMA, base)
                + transmission(E0 - GAMMA, base))
assert abs(T0 - 1) < 0.02 and abs(T_half / T0 - 0.5) < 0.02
gamma_fine_mesh = find_pole(make_device(mesh=0.125))[1]
assert abs(gamma_fine_mesh / GAMMA - 1) < 0.03

# reference current integral by Gauss quadrature on short panels
TOP = 1.0
nodes, weights = np.polynomial.legendre.leggauss(20)
edges = np.linspace(0, TOP, 401)
half_panel = 0.5 * (edges[1] - edges[0])
energies = (0.5 * (edges[1:] + edges[:-1])[:, None]
            + half_panel * nodes).ravel()
all_weights = np.tile(half_panel * weights, 400)
integrand = (transmission(energies, base)
             * window(energies, MU_LEFT, MU_RIGHT, KT))
integral = np.sum(all_weights * integrand)
high_share = np.sum((all_weights * integrand)[energies > 0.2]) / integral
current_nA = 2 * const.e**2 / const.h * integral * 1e9
window_at_peak = window(E0, MU_LEFT, MU_RIGHT, KT)
pole_share = np.pi * GAMMA * T0 * window_at_peak / integral


def grid_errors(h):
    """Largest over- and undershoot of the current over 40 grid offsets."""
    errors = []
    for s in np.arange(40) / 40:
        low = int(np.ceil(-E0 / h - s))
        high = int((TOP - E0) / h)
        e = E0 + (np.arange(low, high) + s) * h
        e = e[e > 0]
        total = h * np.sum(transmission(e, base)
                           * window(e, MU_LEFT, MU_RIGHT, KT))
        errors.append(total / integral - 1)
    return max(errors), -min(errors)


h_1, h_01, h_bad = spacing_for(GAMMA, 0.01), spacing_for(GAMMA, 0.001), 0.005
trials = []
for h in (h_1, h_01, h_bad):
    over, under = grid_errors(h)
    # corrections of second order in gamma/kT and gamma/E0 are left out
    assert abs(over / (pole_share * overshoot(GAMMA, h)) - 1) < 0.05
    assert abs(over / overshoot(GAMMA, h) - 1) < 0.15
    trials.append((h, over, under))

# ---------- effects left out of the base model ----------
HEAVY, LIFETIME, DIAMETER, EPS_R = 0.09, 0.2e-12, 20.0, 13.0
damping = const.hbar / (2 * LIFETIME) / const.e
variants = [("heavy barrier", make_device(barrier_mass=HEAVY)),
            ("field drop", make_device(drop=BIAS)),
            ("scattering", make_device(damping=damping))]
charging = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * DIAMETER * 1e-9)
mode_gap = (KINETIC / MASS / (DIAMETER / 2)**2
            * (jn_zeros(1, 1)[0]**2 - jn_zeros(0, 1)[0]**2))
mode_weight = 2 * window(E0 + mode_gap, MU_LEFT, MU_RIGHT, KT) / window_at_peak
T_cross = GAMMA * const.e / (np.pi * const.k)

# ---------- printed numbers ----------
print("Lorentzian alone: h/gamma, summed error %, 2exp(-x) %")
for ratio in (0.5, 1.0, 2.0, 5.0, 10.0):
    err = lattice_sum(1 / ratio, 0) - 1
    print(f"  {ratio:4.1f}  {100*err:.4g}  "
          f"{200*np.exp(-2*np.pi/ratio):.4g}")
print("tolerance %, needed h/gamma")
for tol in (0.1, 0.01, 0.001):
    print(f"  {100*tol:.1f}  {spacing_for(1, tol):.3f}")
print(f"area lost, cut at {cut:.0f} gamma: {100*(1-kept):.3f} %")
print(f"mass {MASS} m0, barrier {BARRIER:.2f} eV")
print(f"barrier width {BARRIER_NM} nm, well {WELL_NM} nm")
print(f"mu_L {1e3*MU_LEFT:.0f} meV, mu_R {1e3*MU_RIGHT:.0f} meV")
print(f"temperature {TEMPERATURE:.0f} K, kT {1e3*KT:.2f} meV")
print(f"pi kT {1e3*np.pi*KT:.1f} meV")
print(f"resonance E0 {1e3*E0:.2f} meV")
print(f"half-width gamma {1e3*GAMMA:.4f} meV")
print(f"gamma on half the mesh {1e3*gamma_fine_mesh:.4f} meV")
print(f"peak transmission {T0:.4f}")
print(f"f_L - f_R at E0 {window_at_peak:.4f}")
print(f"integral of T(f_L-f_R) {1e3*integral:.4f} meV")
print(f"current {current_nA:.2f} nA")
print(f"pole area / full integral {pole_share:.4f}")
print("device: h meV, over %, under %, formula over %, under %")
for h, over, under in trials:
    print(f"  {1e3*h:.4f}  {100*over:.4g}  {100*under:.4g}  "
          f"{100*overshoot(GAMMA, h):.4g}  {100*undershoot(GAMMA, h):.4g}")
span = MU_LEFT + 10 * KT
print(f"range 0 to mu_L+10kT: {1e3*span:.1f} meV")
print(f"points at 1 % spacing: {int(np.ceil(span/h_1))+1}")
print(f"heavy barrier mass {HEAVY} m0")
print(f"lifetime {LIFETIME*1e12:.1f} ps, hbar/2tau {1e3*damping:.3f} meV")
print("variant: E0 meV, gamma meV, h for 1 % meV, error % at base h")
for name, device in variants:
    e_v, g_v = find_pole(device)
    print(f"  {name}: {1e3*e_v:.2f}  {1e3*g_v:.4f}  "
          f"{1e3*spacing_for(g_v, 0.01):.4f}  {100*overshoot(g_v, h_1):.3g}")
print(f"current from above 200 meV: {100*high_share:.2f} %")
print(f"wire diameter {DIAMETER:.0f} nm, permittivity {EPS_R:.0f}")
print(f"charging energy, low estimate {1e3*charging:.2f} meV = {charging/h_1:.1f} h")
print(f"next transverse modes at +{1e3*mode_gap:.1f} meV")
print(f"their weight (two modes) {100*mode_weight:.1f} % of first")
print(f"pi kT equals gamma at {T_cross:.2f} K")
print("all tests passed")
```

Running it gives:

```
Lorentzian alone: h/gamma, summed error %, 2exp(-x) %
   0.5  0.0006975  0.0006975
   1.0  0.3742  0.3735
   2.0  9.033  8.643
   5.0  79.57  56.92
  10.0  228.7  106.7
tolerance %, needed h/gamma
  10.0  2.064
  1.0  1.185
  0.1  0.827
area lost, cut at 64 gamma: 0.995 %
mass 0.067 m0, barrier 0.30 eV
barrier width 4.0 nm, well 5.0 nm
mu_L 80 meV, mu_R 30 meV
temperature 300 K, kT 25.85 meV
pi kT 81.2 meV
resonance E0 89.06 meV
half-width gamma 0.7013 meV
gamma on half the mesh 0.7008 meV
peak transmission 0.9998
f_L - f_R at E0 0.3209
integral of T(f_L-f_R) 0.7112 meV
current 55.10 nA
pole area / full integral 0.9938
device: h meV, over %, under %, formula over %, under %
  0.8309  0.9938  0.984  1  0.9901
  0.5797  0.09938  0.09928  0.1  0.0999
  5.0000  140.6  58.22  141.4  58.58
range 0 to mu_L+10kT: 338.5 meV
points at 1 % spacing: 409
heavy barrier mass 0.09 m0
lifetime 0.2 ps, hbar/2tau 1.646 meV
variant: E0 meV, gamma meV, h for 1 % meV, error % at base h
  heavy barrier: 81.97  0.2969  0.3518  23.7
  field drop: 63.89  0.7246  0.8585  0.838
  scattering: 89.06  2.3528  2.7875  3.75e-06
current from above 200 meV: 1.07 %
wire diameter 20 nm, permittivity 13
charging energy, low estimate 5.54 meV = 6.7 h
next transverse modes at +50.6 meV
their weight (two modes) 47.6 % of first
pi kT equals gamma at 2.59 K
all tests passed
```
